\section*{Transverse magnetic focusing in GaAs: the first peak field}

\section{Problem}

A two-dimensional electron gas in GaAs has sheet density $n=3\times10^{11}\,\mathrm{cm^{-2}}$. Two narrow openings, an emitter and a collector, lie on the same straight wall with their centres $L=2\,\mu\mathrm m$ apart. A magnetic field perpendicular to the gas bends the emitted electrons towards the collector. As the field is raised from zero, the collected current passes through a series of peaks.

\begin{enumerate}
\item Find the Fermi wave number.
\item Find where an electron emitted at an arbitrary angle returns to the wall.
\item Explain why the electrons bunch at one point of the wall, and compute the field of the first focusing peak.
\item Does the answer depend on the effective mass?
\end{enumerate}

Assume one occupied subband, twofold spin, a circular Fermi line, a small bias, low temperature and no scattering between the contacts. Treat the openings as points at first.

\section{Hints}

\begin{enumerate}
\item Each allowed wave vector of a periodic box of area $A$ occupies an area $(2\pi)^2/A$ of the $k$ plane and holds two electrons.
\item The magnetic force does no work. Solve for the velocity first, then integrate it.
\item Look for the emission angle at which the landing point does not change to first order in the angle.
\item Write the orbit radius in terms of momentum instead of speed.
\end{enumerate}

\section{Solution}

\subsection{Fermi wave number}

At low temperature the electrons fill a disc of radius $k_F$. The number of wave vectors in it is $\pi k_F^2A/(2\pi)^2$, and each holds two electrons, so
\begin{equation}
n=\frac{2}{A}\,\frac{\pi k_F^2A}{(2\pi)^2}=\frac{k_F^2}{2\pi},
\qquad k_F=\sqrt{2\pi n}.
\end{equation}
With $n=3\times10^{15}\,\mathrm{m^{-2}}$,
\begin{equation}
k_F=\sqrt{1.885\times10^{16}\,\mathrm{m^{-2}}}
=1.373\times10^{8}\,\mathrm{m^{-1}}=0.1373\,\mathrm{nm^{-1}}.
\end{equation}
Filling the discrete states of a periodic box of side $3\,\mu\mathrm m$ one by one gives $0.1372\,\mathrm{nm^{-1}}$. The Fermi wavelength is $2\pi/k_F=46\,\mathrm{nm}$, much shorter than $L$, which is why classical orbits are a sensible start.

\subsection{The orbit and its landing point}

Let the wall be the line $y=0$, with the gas at $y>0$, the emitter at $x=0$ and the collector at $x=L$. The electron charge is $-e$. Choose the field along $-z$ with magnitude $B$, so that $B_z=-B$. The force $-e\,\mathbf v\times\mathbf B$ then gives
\begin{equation}
\dot v_x=\omega v_y,\qquad \dot v_y=-\omega v_x,\qquad
\omega=\frac{eB}{m}.
\end{equation}
An electron that starts upwards gains velocity towards positive $x$, as required. Let it leave at angle $\theta$ from the wall normal, counted positive towards the collector. The solution with Fermi speed $v_F$ is
\begin{equation}
v_x=v_F\sin(\omega t+\theta),\qquad v_y=v_F\cos(\omega t+\theta).
\end{equation}
Integrating from the origin gives
\begin{align}
x&=r_c\,[\cos\theta-\cos(\omega t+\theta)],\\
y&=r_c\,[\sin(\omega t+\theta)-\sin\theta],
\end{align}
where the radius is
\begin{equation}
r_c=\frac{v_F}{\omega}=\frac{mv_F}{eB}=\frac{\hbar k_F}{eB}.
\end{equation}
The electron is back at $y=0$ when $\omega t+\theta=\pi-\theta$. Since $\cos(\pi-\theta)=-\cos\theta$, it lands at
\begin{equation}
x=2r_c\cos\theta=d\cos\theta,\qquad d=2r_c .
\label{landing}
\end{equation}

\subsection{Bunching and the focusing field}

From (\ref{landing}), $dx/d\theta=-d\sin\theta$, which vanishes at $\theta=0$. Electrons leaving close to the normal therefore land almost together, just short of $x=d$. Such an edge of bunched rays is called a caustic.

To see how strong the bunching is, we need the angular distribution. Filled states are spread evenly over directions, and the rate at which they cross the opening carries a factor $\cos\theta$ from the normal velocity. The emitted current in $d\theta$ is thus proportional to $\cos\theta\,d\theta=ds$, with $s=\sin\theta$: it is uniform in $s$. Equation (\ref{landing}) gives $s=\sqrt{1-x^2/d^2}$ for positive angles, and negative angles contribute equally. The normalized landing density after one flight is
\begin{equation}
\left|\frac{ds}{dx}\right|=\frac{x}{d\sqrt{d^2-x^2}},\qquad 0<x<d .
\end{equation}
It diverges at $x=d$ and is zero beyond. A point collector sees this divergence when $d=L$, that is, when $2\hbar k_F/(eB)=L$. Hence
\begin{equation}
B_1=\frac{2\hbar k_F}{eL}.
\label{B1}
\end{equation}
The numbers give
\begin{equation}
B_1=\frac{2(1.0546\times10^{-34}\,\mathrm{J\,s})
(1.373\times10^{8}\,\mathrm{m^{-1}})}
{(1.602\times10^{-19}\,\mathrm C)(2\times10^{-6}\,\mathrm m)}
=0.0904\,\mathrm T .
\end{equation}

This is the first peak. If the wall reflects specularly, an electron emitted along the normal also returns to the wall at $2d,3d,\ldots$, and it reaches the collector when $jd=L$, with $j$ a positive integer. Those fields are $jB_1$, and the lowest has $j=1$.

\subsection{The mass, and the range of the result}

The mass cancels in (\ref{B1}): a heavier electron with the same $k_F$ is slower, but its momentum, which fixes the radius, is the same. Numerical integration of the equations of motion, with the field adjusted until the normal ray lands at $L$, gives $0.09037\,\mathrm T$ both for $m=0.067\,m_e$ and for twice that mass. The factor $2k_F$ relies on a circular Fermi line, but the absence of the speed does not. In general $\hbar\dot k_y=-eB\dot x$, so the distance covered along the wall is $\hbar/(eB)$ times the size of the change in $k_y$, however fast the electron moves. On a non-circular line this change depends on the shape and orientation of the line, and a single $k_F$ no longer describes it.

Equation (\ref{B1}) also gives the scaling $B_1\propto\sqrt n/L$. A density higher by $1\%$ raises the field by about $0.5\%$, or $0.45\,\mathrm{mT}$.

The density and a mobility of roughly $10^6\,\mathrm{cm^2/(V\,s)}$ are typical of good GaAs heterostructures at low temperature. The mobility $\mu=e\tau/m$ defines a momentum-relaxation time $\tau$ and a free path
\begin{equation}
\ell=v_F\tau=\frac{\hbar k_F\mu}{e}=9.0\,\mu\mathrm m .
\end{equation}
The focused flight is a semicircle of length $\pi L/2=3.14\,\mu\mathrm m$, so a fraction $e^{-3.14/9.0}=0.71$ arrives unscattered if each collision randomizes the direction. Small-angle scattering affects the mobility much less per collision but still deflects rays. In modulation-doped GaAs such scattering often makes up much of the collision rate, so $0.71$ is an optimistic figure. It weakens, broadens and shifts the peak, and is not included in the variations below. In the extreme case where the whole $9\,\mu\mathrm m$ free path comes from many tiny deflections, rays followed over one flight between $100\,\mathrm{nm}$ openings give only a broad maximum, about a fifth of the unscattered height and roughly 15 per cent below $B_1$, far more than the shifts found below. Real devices also break the assumption of point openings and classical rays. The two variations treat these effects separately, each in its own limit, and find that the peak moves down by 1.5 and 1.8 per cent. An uncertainty in the effective contact distance enters as well, through $B_1\propto1/L$.

\section{Variation 1: openings of finite width}

\emph{Both openings have width $w=100\,\mathrm{nm}$, a rough typical value. Where is the peak now?}

Keep classical rays, and let electrons start uniformly at $x_0$ between $-w/2$ and $w/2$. For small $s$, $\sqrt{1-s^2}\simeq1-s^2/2$, and the landing point is $x_0+d-ds^2/2$. Put $\delta=d-L$. The electron enters the collector if its landing point lies within $w/2$ of $L$, which means
\begin{equation}
\delta+x_0-\frac w2<\frac{ds^2}{2}<\delta+x_0+\frac w2 .
\end{equation}
For given $x_0$ the accepted range of positive $s$ has length
\begin{equation}
\sqrt{\frac2d}\left[\sqrt{\delta+x_0+\tfrac w2}
-\sqrt{\delta+x_0-\tfrac w2}\,\right],
\end{equation}
where a root with a negative argument is replaced by zero. Now average over $x_0$ for $0<\delta<w$. The first root is real throughout and integrates to $\frac23[(\delta+w)^{3/2}-\delta^{3/2}]$. The second is real for $x_0>w/2-\delta$ and integrates to $\frac23\delta^{3/2}$. The collected fraction is therefore
\begin{equation}
T=\frac{2}{3w}\sqrt{\frac2d}\left[(\delta+w)^{3/2}-2\delta^{3/2}\right].
\end{equation}
To leading order in $w/L$ the prefactor may be held at $d=L$. Setting the derivative of the bracket to zero gives
\begin{equation}
\sqrt{\delta+w}=2\sqrt\delta\quad\Rightarrow\quad
\delta+w=4\delta\quad\Rightarrow\quad \delta=\frac w3 .
\end{equation}
The derivative changes from positive to negative there, so this is a maximum. The best orbit diameter is slightly larger than $L$ because the rays pile up on the near side of the caustic: moving the caustic a little past the collector's centre brings more of them inside. Since $B\propto1/d$,
\begin{equation}
B_{\rm peak}\simeq\frac{B_1}{1+w/(3L)}
=\frac{0.0904\,\mathrm T}{1+100/6000}=0.0889\,\mathrm T .
\end{equation}
Inserting $\delta=w/3$ in $T$ gives the height
\begin{equation}
T\simeq\frac23\sqrt{\frac{2w}{L}}\;\frac{8-2}{3\sqrt3}
=\frac{4}{3\sqrt3}\sqrt{\frac{2w}{L}}=0.24 .
\end{equation}

Integration over all angles, without the small-$s$ expansion, puts the maximum at $\delta=0.309\,w$ for $w=100\,\mathrm{nm}$ and at $0.331\,w$ for $w=10\,\mathrm{nm}$. The ratio approaches $1/3$ as the openings shrink, as a leading-order result should. For $100\,\mathrm{nm}$ the peak field is $0.0890\,\mathrm T$ and the collected fraction is $0.239$.

Two other effects matter less for the position. Counting arrivals after one to ten flights, with specular reflection, moves the peak by less than $0.05\,\mathrm{mT}$. A temperature of $1.5\,\mathrm K$ spreads the energies by about $k_BT=0.13\,\mathrm{meV}$ around a Fermi energy of $10.7\,\mathrm{meV}$; averaging over this spread, with one flight, lowers the peak by $0.2\,\mathrm{mT}$.

\section{Variation 2: very narrow openings and diffraction}

\emph{Let the openings be much narrower than the Fermi wavelength. Does the peak return to $B_1$?}

The classical shift $w/3$ vanishes, but a wave cannot have an infinitely sharp caustic. The wall is uniform along $x$, so the wave is a sum of parts with fixed wave number along it. In a gauge where the vector potential vanishes at the wall, this wave number is $k_Fs$. A part with given $s$ collects the phase $k_FsL$ along the wall, plus the phase of its motion away from the wall and back. The orbit centre lies at $y=-r_cs$. With $v$ the height above the centre in units of $r_c$, the normal wave number is $k_F\sqrt{1-v^2}$, and $v$ runs from $s$ at the wall to $1$ at the top. The out-and-back phase is
\begin{equation}
2k_Fr_c\int_s^1\!\sqrt{1-v^2}\,dv
=k_F\left[\frac{\pi r_c}{2}-S(s)\right],
\label{phase}
\end{equation}
with
\begin{equation}
S(s)=r_c\left[s\sqrt{1-s^2}+\arcsin s\right],\qquad
S'(s)=2r_c\sqrt{1-s^2}.
\end{equation}
Constant phases do not affect the intensity. The amplitude at the collector after one flight is then
\begin{equation}
\psi\propto\int_{-1}^{1}ds\,\cos\theta\;
e^{ik_F[sL-S(s)]} .
\label{wave}
\end{equation}
The weight arises because a tiny opening in a hard wall couples to the normal derivative of the wave. For waves of equal flux this derivative is proportional to $\sqrt{\cos\theta}$, and each opening contributes one such factor. The phase is stationary when $L=S'(s)=d\cos\theta$, which is the classical landing condition.

Near $s=0$, integrating $S'\simeq d(1-s^2/2)$ gives $S\simeq d(s-s^3/6)$, and the phase becomes $k_F[-\delta s+ds^3/6]$. Substitute $s=t\,(k_Fd/2)^{-1/3}$ and define
\begin{equation}
a=\frac{(k_Fd/2)^{1/3}}{k_F} .
\end{equation}
The cubic term is $(k_Fd/2)s^3/3=t^3/3$ and the linear term is $-(\delta/a)t$. With the slowly varying weight set to one,
\begin{equation}
\psi\propto\int_{-\infty}^{\infty}dt\,e^{i(t^3/3-\delta t/a)}
=2\pi\,\mathrm{Ai}(-\delta/a).
\end{equation}
The Airy function has its first and highest maximum at argument $-1.019$, so the peak lies at $\delta=1.019\,a$. With $d\simeq L$, $k_FL/2=137.3$ and
\begin{equation}
a=\frac{137.3^{1/3}}{0.1373\,\mathrm{nm^{-1}}}=37.6\,\mathrm{nm},
\qquad \delta=38\,\mathrm{nm}.
\end{equation}

Evaluating (\ref{wave}) numerically at fixed $k_F$ and $L$ gives $\delta=37.5\,\mathrm{nm}$, or $36.7\,\mathrm{nm}$ with weight $\cos^2\theta$, so broad angular weights give nearly the same shift. A collimated beam shifts the peak less: $\delta=32.7\,\mathrm{nm}$ with weight $\cos^8\theta$ and $21.5\,\mathrm{nm}$ with $\cos^{32}\theta$. The phase (\ref{phase}) can be tested separately. A wave that repeats itself after each flight loses $\pi$ at the hard wall and $\pi/2$ at the top of the orbit, so (\ref{phase}) should equal $2\pi(j-\frac14)$ with $j=1,2,\ldots$. Direct solution of the Schr\"odinger equation at $B_1$ confirms this for $|s|<0.8$, with a largest deviation of $0.0018$ of a full cycle $2\pi$.

In this one-flight picture the peak field is
\begin{equation}
B_{\rm peak}=\frac{0.0904\,\mathrm T}{1+37.5/2000}=0.0887\,\mathrm T .
\end{equation}
So the peak does not return to $B_1$ at this $k_F$ and $L$. The relative shift $1.019\,a/L$ falls as $(k_FL)^{-2/3}$, and (\ref{B1}) is recovered when the contacts are many wavelengths apart and $w\ll L$.

The shifts of the two variations belong to opposite limits, wide openings with rays and narrow openings with waves, and should not be added. An opening of $100\,\mathrm{nm}$ is about two Fermi wavelengths wide and belongs to neither limit, and its shift need not lie between the two values: a one-flight wave treatment of sharp-cornered channels of this width gives $\delta\approx44\,\mathrm{nm}$, a lowering of about 2.2 per cent, more than either shift alone and less than their sum. Waves that arrive after different numbers of flights can also interfere and, at temperatures well below the $1.5\,\mathrm K$ used above, split the peak into finer maxima whose spacing can be a sizeable part of the shift found here; the one-flight amplitude (\ref{wave}) leaves this out. The numerical output lists the main values used here.

\section*{Computed values}
\begin{verbatim}
sheet density: 3e+11 cm^-2
contact distance L: 2000 nm
effective mass (rough): 0.067 m_e
contact width w (rough): 100 nm
mobility (rough): 1e+06 cm^2/(V s)
temperature: 1.5 K
Fermi wave number: 0.1373 nm^-1
Fermi wave number from counted states: 0.1372 nm^-1
Fermi wavelength: 45.76 nm
Fermi energy: 10.72 meV
Fermi speed: 2.372e+05 m/s
ideal first focusing field B1: 0.09037 T
focus field from integrated orbit: 0.09037 T
same with doubled mass: 0.09037 T
cyclotron radius at B1: 1000 nm
semicircle path: 3142 nm
flight time: 13.24 ps
width shift (d-L)/w, w as given: 0.3088 (ratio)
width shift (d-L)/w, w ten times smaller: 0.3306 (ratio)
peak field with contact width: 0.08899 T
peak field from w/3 rule: 0.08889 T
collected fraction at that peak: 0.239 (ratio)
peak field with width and ten skips: 0.08903 T
peak field with width and temperature: 0.08879 T
Airy length: 37.58 nm
Airy maximum argument: 1.019 (number)
Airy estimate of d-L: 38.28 nm
wave integral d-L: 37.48 nm
wave integral d-L, cosine squared weight: 36.67 nm
peak field with diffraction, narrow contacts: 0.08871 T
largest edge-state phase error: 0.0018 loops
thermal energy kT: 0.129 meV
Landau-level spacing at B1: 0.156 meV
momentum-relaxation free path: 9037 nm
survival over semicircle: 0.706 (ratio)
field change for 1 percent more density: 0.451 mT
\end{verbatim}
